ACCEPTOR FRONT PINNED AT THE DONOR BACKGROUND: Zn IN Te-DOPED GaSb

STATEMENT

Zinc diffuses from the surface x = 0 into GaSb that holds a uniform density N of ionized, immobile Te donors. Zinc moves as a singly charged interstitial (charge number m = 1) and comes to rest as a singly charged acceptor on a Ga site. Let C_s be the acceptor density, p the hole density, D_i the interstitial diffusivity, B the constant in C_i = B C_s p², and K = B D_i. Under premises 1 to 6 below, and with minority carriers neglected, the following holds.

(a) The effective diffusivity of the acceptors is

D_eff = B D_i (C_s − N)(2C_s − N) for C_s > N, and D_eff = 0 for C_s < N.

(b) A front that moves at constant speed v into zinc-free material is a jump. At its position x_f, C_s falls from N to 0. The height of the jump is set by the donors and does not depend on v or on the surface concentration.

(c) Behind a front of constant speed, p = C_s − N obeys

p² − N p + N² ln(1 + p/N) = v (x_f − x)/(B D_i).

(d) Close to the front this becomes the square-root law

p² = 2v (x_f − x)/(B D_i),

in the sense that the ratio of the two sides tends to 1 as x → x_f from behind.

PREMISES AND CONVENTIONS

The x axis points into the crystal, and fluxes J count positive along x. The elementary charge is q > 0, φ is the electrostatic potential, k is Boltzmann's constant and T the uniform temperature. The electron density is n and the intrinsic density n_i.

1. Local reaction equilibrium. The exchange Zn_i⁺ + V_Ga ⇌ Zn_s⁻ + 2h⁺ is in equilibrium at every point, and the neutral Ga vacancies keep a fixed, uniform density.

2. Electronic equilibrium without degeneracy. The Fermi level is uniform and Boltzmann statistics apply, so that np = n_i² and p = n_i exp(−qφ/kT), with φ = 0 where p = n_i.

3. Local neutrality.

4. Dilute interstitials. Their contribution to the stored zinc and to the charge is dropped. Both contributions are small if B p(3C_s − N) ≪ 1, as step 2 shows.

5. The acceptors are immobile, and D_i and B are constants.

6. Far ahead of the front, C_s and J vanish.

"Minority carriers neglected" means the limit n_i → 0 at fixed N, v and K.

PROOF

Step 1. Flux of zinc.

The law of mass action for the reaction in premise 1 makes C_s p²/(C_i C_V) a constant, where C_V is the vacancy density. Since C_V is fixed,

C_i = B C_s p².

The interstitials carry charge +q. With the Einstein relation, their diffusion and drift add up to

J = −D_i [dC_i/dx + C_i (q/kT) dφ/dx].

Premise 2 gives (q/kT) dφ/dx = −d(ln p)/dx. Hence

J = −D_i [dC_i/dx − C_i d(ln p)/dx] = −D_i p d(C_i/p)/dx.

Inserting C_i = B C_s p² yields

J = −K p d(C_s p)/dx.

Step 2. Effective diffusivity.

Conservation of zinc reads ∂(C_s + C_i)/∂t = −∂J/∂x. Premise 4 reduces the left side to ∂C_s/∂t. Neutrality without the interstitial charge is

p + N = C_s + n, with n = n_i²/p.

For C_s > N and n_i → 0 this gives p = C_s − N. Then

d(C_s p)/dC_s = p + C_s = 2C_s − N,

so J = −K (C_s − N)(2C_s − N) dC_s/dx. The factor in front of −dC_s/dx is D_eff. For C_s < N the same limit gives p = 0, hence D_eff = 0. This proves (a).

The condition in premise 4 follows from the same relation. With p = C_s − N,

dC_i/dC_s = B(p² + 2C_s p) = B p(3C_s − N).

This is the ratio of interstitial to substitutional storage rates. The charge ratio C_i/p = B C_s p is smaller still, because 3C_s − N > C_s when C_s > N.

Step 3. Equation of a rigidly moving profile.

Keep n_i > 0 for now, and let C_s depend on x − vt alone, with constant v > 0. Then ∂C_s/∂t = −v ∂C_s/∂x, and conservation becomes d(J − vC_s)/dx = 0. By premise 6 the constant J − vC_s is zero:

v C_s = −K p d(C_s p)/dx.

Differentiating the neutrality condition p − n_i²/p = C_s − N gives

dp/dC_s = p/(p + n) > 0.

So C_s p grows with C_s, and C_s decreases steadily along x. The distance between the points where C_s has the values C_2 > C_1 is therefore

x(C_1) − x(C_2) = (K/v) ∫ (p²/C_s + p dp/dC_s) dC_s,

with the integral taken from C_1 to C_2.

Step 4. The drop from N to 0.

Let x_f be the point where C_s = N. There p = n = n_i. Ahead of it C_s < N, so p < n and p < n_i. Choose any ε between 0 and 1 and let w be the distance over which C_s falls from N to εN. In the integral of step 3, the first term is at most n_i² ln(1/ε). The second term integrates to half the difference of p² between the end points, which is at most n_i²/2. Thus

w ≤ (K n_i²/v) [ln(1/ε) + 1/2].

For every fixed ε the right side tends to zero with n_i. In the limit the profile falls from N to below any chosen fraction of N at the single point x_f.

It remains to show that the profile above N keeps a finite extent. For C_s ≥ N, p ≥ n_i, and neutrality gives 0 ≤ p − (C_s − N) = n_i²/p ≤ n_i. So p tends uniformly to C_s − N, and the distance from x_f back to a point with C_s > N tends to

x_f − x = (K/v) [p²/2 + ∫ y²/(N + y) dy], with y running from 0 to p.

This is positive for p > 0 and goes to zero with p. The density immediately behind the jump is therefore N. This proves (b).

Step 5. The profile behind the front.

Division gives y²/(N + y) = y − N + N²/(N + y). The integral is therefore p²/2 − N p + N² ln(1 + p/N), and

p² − N p + N² ln(1 + p/N) = v (x_f − x)/K.

This is (c). Call the left side G(p). Its derivative is

G′(p) = p(N + 2p)/(N + p).

Step 6. The square-root law.

Expanding the logarithm for p < N gives

G(p) = p²/2 + p³/(3N) + O(p⁴/N²).

The terms linear in p cancel, and half of p² survives. Setting G(p) = v(x_f − x)/K and keeping the leading term gives p² = 2v(x_f − x)/K, which is (d).

Let P = √[2v(x_f − x)/K] denote the square-root value. Then P² = 2G(p) = p² + 2p³/(3N) + O(p⁴/N²), and inversion gives

p = P [1 − P/(3N) + O(P²/N²)].

Moreover G′(p) > p for p > 0, so G(p) > p²/2 and p < P at every point behind the front. The square-root law thus overestimates the hole density, by a relative amount that vanishes at the front.

Step 7. Fronts of varying speed.

Let v now be the instantaneous speed dx_f/dt. Take as premises that the jump from N to 0 persists, that p goes continuously to zero from behind, and that J has a limit there. During dt the front fills a strip of width v dt with zinc of density N, while no zinc flows ahead of it. Hence J → vN at the front. With C_s = N + p,

J = −K (N + 2p) p dp/dx = −(K/2)(N + 2p) d(p²)/dx.

As p → 0 this requires d(p²)/dx → −2v/K. Integration from x to x_f, where p = 0, again gives (d), with v taken at that instant.

Step 8. A source that produces constant speed.

Let the front start at x = 0 at time t = 0, so that x_f = vt. The profile of step 5 solves the diffusion problem in initially zinc-free material if the surface acceptor density is held at N + p_0(t), where

G(p_0) = v² t/K.

This surface density starts at N and rises with time, since G increases with p.

NUMERICAL ILLUSTRATION

The example is a model of Zn in Te-doped GaSb at T = 723 K. The given conditions are a donor density N = 2 × 10¹⁸ cm⁻³, a source controlled as in step 8 for a front speed v = 0.05 nm/s, and a duration t = 4 × 10⁴ s. The transport parameters are assumed: B = 5 × 10⁻⁴² cm⁶, D_i = 10⁻⁸ cm²/s and n_i = 2 × 10¹⁷ cm⁻³. The results below are therefore those of the model.

The product K = B D_i is 5.00 × 10⁻⁵⁰ cm⁸/s. It sets the length

ℓ = K N²/v = 400 nm,

and the front reaches the depth vt = 2000 nm. With u = p/N, statement (c) becomes

u² − u + ln(1 + u) = (x_f − x)/ℓ,

which is solved for u at three distances behind the front. The last distance is that of the surface.

x_f − x = 50 nm: square-root law P = 1.00 × 10¹⁸ cm⁻³; full profile p = 9.03 × 10¹⁷ cm⁻³; C_s = 2.90 × 10¹⁸ cm⁻³.

x_f − x = 200 nm: square-root law P = 2.00 × 10¹⁸ cm⁻³; full profile p = 1.72 × 10¹⁸ cm⁻³; C_s = 3.72 × 10¹⁸ cm⁻³.

x_f − x = 2000 nm: square-root law P = 6.32 × 10¹⁸ cm⁻³; full profile p = 5.00 × 10¹⁸ cm⁻³; C_s = 7.00 × 10¹⁸ cm⁻³.

At the front itself p = 0 and C_s = N = 2 × 10¹⁸ cm⁻³, from where the acceptor density drops to zero. At the surface D_eff = 3.00 × 10⁻¹² cm²/s.

Premises 3 and 4 and the neglect of minority carriers can be checked for this example.

Interstitials: at the surface B p(3C_s − N) = 4.75 × 10⁻⁴, which is small compared with 1 as premise 4 demands.

Minority carriers: at 50 nm behind the front, n/p = n_i²/p² = 0.049. Ahead of x_f, the bound of step 4 with ε = 1/100 limits the width of the drop in the neutral model to 20.4 nm.

Neutrality: Poisson's equation with φ = −(kT/q) ln(p/n_i) gives the net charge density

ρ = (ε_r ε_0 kT/q) d²(ln p)/dx².

For the square-root law, d²(ln p)/dx² = −1/[2(x_f − x)²]. Hence

|ρ|/(qP) = ε_r ε_0 kT/[2q² (x_f − x)² P].

The static dielectric constant of GaSb is ε_r = 15.7 (300 K, compiled value, Rakita 2019), assumed here to hold at 723 K as well. At 50 nm the ratio is then 0.011, so the net charge there is small compared with the hole charge.